# Nucleation on a ferroelectric wall: inverse-field barrier and Merz velocity: verification in Python

```python
# RESULT UNDER TEST
# A patch one lattice step high on a 180-degree ferroelectric wall has barrier
#     U = pi*gamma^2/(2*P*b*E)
# for constant edge energy gamma, polarization P, step b and field E.
# On a wall whose sides are both much longer than the nucleus spacing
# (c/J)^(1/3), repeated nucleation gives v = C*b*(J*c^2)^(1/3), J ~ exp(-U/kT).
# Bound charge adds a size logarithm and changes the inverse-field exponent.
# y and z lie in the wall, z is the polar axis. Energies eV, lengths angstrom.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import j1

# Rough lead-titanate-like model inputs
b = 3.9
stiffness = 8.0e-3
pinning = 1.0e-3
polar_uC = 75.0
eps_a, eps_c = 100.0, 50.0
temperature = 300.0
attempt = 1.0e12
step_mobility = 50.0              # m/s per MV/cm
fields = np.array([0.10, 0.15, 0.20, 0.25])       # MV/cm
field_unit = 1.0e-2               # one MV/cm in V/angstrom
P = polar_uC * 1e-2 / const.e * 1e-20
kT = const.k * temperature / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10

gamma = 2 * b / np.pi * np.sqrt(2 * stiffness * pinning)
width = b / np.pi * np.sqrt(stiffness / (2 * pinning))
critical_field = np.pi * pinning / (2 * P * b) / field_unit


def ideal_barrier(field):
    return np.pi * gamma**2 / (2 * P * b * field * field_unit)


# Full radial sheet saddle, obtained without assuming a sharp edge
def sheet_saddle(fraction, step=0.02):
    radius = 4 / (np.pi * fraction)
    count = int((radius + 25) / step)
    rho = (np.arange(count) + 0.5) * step
    face = np.arange(1, count) * step
    base = np.arcsin(fraction)
    phi = base + 4 * np.arctan(np.exp(radius - rho))
    converged = False
    for _ in range(200):
        flux = face * np.diff(phi) / step
        residual = rho * step * (np.sin(phi) - fraction)
        residual[:-1] -= flux
        residual[1:] += flux
        diagonal = rho * step * np.cos(phi)
        diagonal[:-1] += face / step
        diagonal[1:] += face / step
        off = -face / step
        bands = np.zeros((3, count))
        bands[0, 1:] = off
        bands[1] = diagonal
        bands[2, :-1] = off
        move = -solve_banded((1, 1), bands, residual)
        largest = np.max(np.abs(move))
        phi += move * min(1.0, 0.5 / max(largest, 1e-30))
        if largest < 1e-8:
            converged = True
            break
    assert converged and phi[0] - base > np.pi
    low = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                           select='i', select_range=(0, 1))
    assert low[0] < 0 < low[1]
    gradient = 0.5 * np.sum(face * np.diff(phi)**2) / step
    local = np.sum(rho * step * (np.cos(base) - np.cos(phi)
                                - fraction * (phi - base)))
    energy_unit = stiffness * b**2 / (4 * np.pi**2)
    return energy_unit * 2 * np.pi * (gradient + local)


sheet_ratios = []
for fraction in (0.05, 0.10):
    value = sheet_saddle(fraction)
    sheet_ratios.append(value / ideal_barrier(fraction * critical_field))
errors = np.abs(np.array(sheet_ratios) - 1)
assert errors[0] < 0.02
assert 3 < errors[1] / errors[0] < 5

# Contour stability from exact length and area of perturbed circles
angle = np.linspace(0, 2 * np.pi, 2000, endpoint=False)
for mode in range(4):
    amplitude = 1e-3
    r = 1 + amplitude * np.cos(mode * angle)
    derivative = -mode * amplitude * np.sin(mode * angle)
    length = 2 * np.pi * np.mean(np.hypot(r, derivative))
    area = np.pi * np.mean(r**2)
    change = length - area - np.pi
    expected = -np.pi if mode == 0 else np.pi * (mode**2 - 1) / 2
    assert abs(change / amplitude**2 - expected) < 0.01

# Fourier energy of an elliptical patch with smooth edges
dk = 0.2
wave = np.arange(0, 8.0e4, dk)
bessel_square = j1(wave)**2
log_nodes = np.linspace(np.log(1e-4), np.log(2), 60)
table = []
for node in log_nodes:
    argument = np.minimum(np.pi * wave * np.exp(node) / 2, 300)
    table.append(dk * np.sum(bessel_square / np.cosh(argument)**2))
edge_integral = CubicSpline(log_nodes, table)
theta = np.linspace(0, 2 * np.pi, 400, endpoint=False)
cosine, sine = np.cos(theta), np.sin(theta)


def dielectric_factor(ry, rz):
    return np.sqrt(eps_a * (eps_a * (cosine / ry)**2
                            + eps_c * (sine / rz)**2))


def charge_energy(ry, rz, broadening):
    omega = width * np.hypot(cosine / ry, broadening * sine / rz)
    integral = edge_integral(np.log(np.clip(omega, 1e-4, 2)))
    angular = np.mean(sine**2 / dielectric_factor(ry, rz) * integral)
    return coulomb * (2 * P * b)**2 * 2 * np.pi**2 * ry / rz * angular


def log_coefficient(ry, rz):
    t = np.linspace(0, 2 * np.pi, 4001)
    dy = np.diff(ry * np.cos(t))
    dz = np.diff(rz * np.sin(t))
    factor = np.sqrt(eps_a * (eps_a * dz**2 + eps_c * dy**2))
    return coulomb * (2 * P * b)**2 * np.sum(dy**2 / factor)


log_change = (charge_energy(4000, 8000, 1) / 2
              - charge_energy(2000, 4000, 1))
log_prediction = log_coefficient(2000, 4000) * np.log(2)
assert abs(log_change / log_prediction - 1) < 0.002

# Electrostatic kernel against real-space interaction of two separated edges
ry, rz, gap = 20.0, 30.0, 5.0
factor = dielectric_factor(ry, rz)
short = wave[:5000]
inner = np.array([dk * np.sum(bessel_square[:5000]
                 * np.exp(-short * gap * d / eps_a)) for d in factor])
fourier_pair = (coulomb * (2 * P * b)**2 * 4 * np.pi**2 * ry / rz
                * np.mean(sine**2 / factor * inner))
y, z = ry * cosine, rz * sine
element = 2 * P * b * ry * sine * 2 * np.pi / len(theta)
distance = np.sqrt((gap**2 + (y[:, None] - y)**2) / eps_a
                   + (z[:, None] - z)**2 / eps_c)
real_pair = coulomb * np.sum(element[:, None] * element / distance)
real_pair /= eps_a * np.sqrt(eps_c)
assert abs(fourier_pair / real_pair - 1) < 1e-4


# Lowest barrier within ellipses, allowing charged edges to broaden
def corrected_saddle(field):
    drive = 2 * P * b * field * field_unit
    reference = gamma / drive

    def geometry(log_radius, log_aspect):
        radius = np.exp(log_radius)
        return radius * np.exp(-log_aspect), radius * np.exp(log_aspect)

    def energy(log_radius, log_aspect, log_broadening):
        semi_y, semi_z = geometry(log_radius, log_aspect)
        broad = np.exp(log_broadening)
        ds = np.hypot(semi_z * cosine, semi_y * sine)
        scale = np.hypot(semi_z * cosine, broad * semi_y * sine) / ds
        line = np.pi * gamma * np.mean(ds * (scale + 1 / scale))
        return (line + charge_energy(semi_y, semi_z, broad)
                - drive * np.pi * semi_y * semi_z)

    def highest(parameters):
        result = minimize_scalar(
            lambda x: -energy(x, *parameters), method='bounded',
            bounds=(np.log(reference) - 2, np.log(reference) + 4),
            options={'xatol': 1e-6})
        return -result.fun, result.x

    best = minimize(lambda p: highest(p)[0], [0.5, 1.0],
                    method='Nelder-Mead',
                    options={'xatol': 1e-5, 'fatol': 1e-8,
                             'maxiter': 400})
    assert best.success
    barrier, log_radius = highest(best.x)
    semi_y, semi_z = geometry(log_radius, best.x[0])
    exponent = drive * np.pi * semi_y * semi_z / barrier
    return barrier, semi_y, semi_z, np.exp(best.x[1]), exponent


saddles = [corrected_saddle(field) for field in fields]
barriers = np.array([item[0] for item in saddles])
ratio = 1.02
left = corrected_saddle(fields[2] / ratio)[0]
right = corrected_saddle(fields[2] * ratio)[0]
finite_exponent = np.log(left / right) / (2 * np.log(ratio))
assert abs(finite_exponent - saddles[2][4]) < 0.005
weak_field = 0.002
weak = corrected_saddle(weak_field)
weak_log_exponent = 1 + log_coefficient(weak[1], weak[2]) / weak[0]
assert abs(weak[4] - weak_log_exponent) < 0.02


# Space-time simulation: each event starts a new layer spreading at unit speed
def grow(rate, side, duration, seed):
    random = np.random.default_rng(seed)
    count = random.poisson(rate * side**2 * duration)
    times = np.sort(random.uniform(0, duration, count))
    places = random.uniform(0, side, (2, count))
    levels = np.zeros(count, dtype=int)

    def height(place, time, number):
        dx = np.abs(places[0, :number] - place[0])
        dy = np.abs(places[1, :number] - place[1])
        dx = np.minimum(dx, side - dx)
        dy = np.minimum(dy, side - dy)
        covered = dx**2 + dy**2 <= (time - times[:number])**2
        return np.max(levels[:number][covered], initial=0)

    for i in range(count):
        levels[i] = 1 + height(places[:, i], times[i], i)
    probes = random.uniform(0, side, (40, 2))
    halfway = np.searchsorted(times, duration / 2)
    early = np.mean([height(p, duration / 2, halfway) for p in probes])
    late = np.mean([height(p, duration, count) for p in probes])
    return (late - early) / (duration / 2), levels.max() / count


growth_constant, _ = grow(1.0, 8.0, 100.0, 12)
fast_growth, _ = grow(8.0, 8.0, 25.0, 29)
growth_ratio = fast_growth / growth_constant
# The tolerance covers finite-sample height fluctuations.
assert abs(growth_ratio - 2) < 0.15
_, small_wall_ratio = grow(1.0, 0.2, 30000.0, 41)
assert small_wall_ratio > 0.98

# Large-wall velocities and apparent Merz slope from the corrected barriers;
# they don't apply to a wall with a side shorter than the printed nucleus spacing
step_speed = step_mobility * fields * 1e10
nucleation = attempt / b**2 * np.exp(-barriers / kT)
velocity = (growth_constant * b
            * (nucleation * step_speed**2)**(1 / 3) * 1e-10)
spacing = (step_speed / nucleation)**(1 / 3)
slope, intercept = np.polyfit(1 / fields, barriers, 1)
line_error = np.max(np.abs(barriers - slope / fields - intercept)) / kT
apparent_field = slope / (3 * kT)
ideal_field = ideal_barrier(1.0) / (3 * kT)
velocity_field = -np.polyfit(1 / fields, np.log(velocity), 1)[0]

# Thermal softening by a self-consistent Gaussian estimate
points = 200
q = ((np.arange(points) + 0.5) / points - 0.5) * 2 * np.pi / b
qy, qz = np.meshgrid(q, q, indexing='ij')
dipole = (8 * np.pi * coulomb * P**2 * qz**2
          / np.sqrt(eps_a * (eps_a * qy**2 + eps_c * qz**2)))
curvature = 2 * np.pi**2 * pinning / b**2
softening = 1.0
for _ in range(200):
    variance = kT / b**2 * np.mean(
        1 / (stiffness * (qy**2 + qz**2) + dipole
             + curvature * softening))
    updated = np.exp(-0.5 * (2 * np.pi / b)**2 * variance)
    difference = abs(updated - softening)
    softening = updated
assert difference < 1e-9
tunnel_temperature = const.hbar * attempt / const.k

print(f'Lattice step b: {b:.1f} angstrom')
print(f'Wall stiffness: {stiffness:.4f} eV/angstrom^2')
print(f'Pinning barrier: {pinning:.4f} eV/angstrom^2')
print(f'Polarization: {polar_uC:.0f} uC/cm^2')
print(f'Permittivities a, c: {eps_a:.0f}, {eps_c:.0f}')
print(f'Temperature: {temperature:.0f} K; kT: {kT:.5f} eV')
print(f'Attempt rate per lattice cell: {attempt:.1e} 1/s')
print(f'Step mobility: {step_mobility:.0f} (m/s)/(MV/cm)')
print(f'Bare edge energy: {gamma:.5f} eV/angstrom')
print(f'Edge width parameter: {width:.3f} angstrom')
print(f'Edge width / lattice step: {width / b:.3f}')
print(f'Loss of metastability: {critical_field:.3f} MV/cm')
print(f'Sheet/ideal barrier at E/Ec=0.05: {sheet_ratios[0]:.5f}')
print(f'Sheet/ideal barrier at E/Ec=0.10: {sheet_ratios[1]:.5f}')
print(f'Ideal large-wall activation field: {ideal_field:.3f} MV/cm')
print(f'Ideal small-wall activation field: {3 * ideal_field:.3f} MV/cm')
for i, field in enumerate(fields):
    ideal = ideal_barrier(field)
    radius = gamma / (2 * P * b * field * field_unit)
    sheet = sheet_saddle(field / critical_field) / ideal
    u, sy, sz, broad, mu = saddles[i]
    print(f'E={field:.2f} MV/cm: ideal U={ideal:.4f} eV, '
          f'R={radius:.2f} angstrom, sheet/ideal={sheet:.4f}')
    print(f'  charge-corrected U={u:.4f} eV, U/kT={u / kT:.2f}, '
          f'exponent={mu:.4f}')
    print(f'  semiaxes y,z={sy:.2f},{sz:.2f} angstrom; '
          f'charged-edge broadening={broad:.3f}')
    print(f'  velocity={velocity[i]:.3e} m/s; '
          f'nucleus spacing={spacing[i]:.3e} angstrom')
print(f'Corrected barrier-line activation field: {apparent_field:.3f} MV/cm')
print(f'Barrier-line intercept: {intercept:.4f} eV')
print(f'Largest barrier-line error: {line_error:.3f} kT')
print(f'Velocity-fit activation field: {velocity_field:.3f} MV/cm')
print(f'Finite-difference exponent at 0.20 MV/cm: {finite_exponent:.4f}')
print(f'Weak test field: {weak_field:.3f} MV/cm')
print(f'Weak-field exponent, direct and log formula: '
      f'{weak[4]:.4f}, {weak_log_exponent:.4f}')
print(f'Layer-growth constant C: {growth_constant:.3f}')
print(f'Growth ratio for eightfold nucleation: {growth_ratio:.3f}')
print(f'Small-wall layers per nucleus: {small_wall_ratio:.4f}')
print(f'Thermal wall displacement rms: {np.sqrt(variance):.3f} angstrom')
print(f'Thermal pinning factor: {softening:.3f}')
print(f'Prefactor c^(2/3) slope correction at 0.20 MV/cm: '
      f'{2 * fields[2] / 3:.3f} MV/cm')
print(f'Tunnelling scale from attempt rate: {tunnel_temperature:.2f} K')
print('verified')
```

Running it gives:

```
Lattice step b: 3.9 angstrom
Wall stiffness: 0.0080 eV/angstrom^2
Pinning barrier: 0.0010 eV/angstrom^2
Polarization: 75 uC/cm^2
Permittivities a, c: 100, 50
Temperature: 300 K; kT: 0.02585 eV
Attempt rate per lattice cell: 1.0e+12 1/s
Step mobility: 50 (m/s)/(MV/cm)
Bare edge energy: 0.00993 eV/angstrom
Edge width parameter: 2.483 angstrom
Edge width / lattice step: 0.637
Loss of metastability: 0.860 MV/cm
Sheet/ideal barrier at E/Ec=0.05: 0.99795
Sheet/ideal barrier at E/Ec=0.10: 0.99181
Ideal large-wall activation field: 1.094 MV/cm
Ideal small-wall activation field: 3.283 MV/cm
E=0.10 MV/cm: ideal U=0.8486 eV, R=27.20 angstrom, sheet/ideal=0.9889
  charge-corrected U=4.4597 eV, U/kT=172.51, exponent=1.2081
  semiaxes y,z=27.98,167.85 angstrom; charged-edge broadening=3.357
  velocity=3.090e-24 m/s; nucleus spacing=8.580e+24 angstrom
E=0.15 MV/cm: ideal U=0.5657 eV, R=18.13 angstrom, sheet/ideal=0.9748
  charge-corrected U=2.7083 eV, U/kT=104.76, exponent=1.2561
  semiaxes y,z=19.18,103.09 angstrom; charged-edge broadening=3.431
  velocity=2.598e-14 m/s; nucleus spacing=1.531e+15 angstrom
E=0.20 MV/cm: ideal U=0.4243 eV, R=13.60 angstrom, sheet/ideal=0.9544
  charge-corrected U=1.8731 eV, U/kT=72.45, exponent=1.3120
  semiaxes y,z=14.83,72.23 angstrom; charged-edge broadening=3.526
  velocity=1.497e-09 m/s; nucleus spacing=3.543e+10 angstrom
E=0.25 MV/cm: ideal U=0.3394 eV, R=10.88 angstrom, sheet/ideal=0.9269
  charge-corrected U=1.3876 eV, U/kT=53.68, exponent=1.3822
  semiaxes y,z=12.30,54.37 angstrom; charged-edge broadening=3.645
  velocity=9.079e-07 m/s; nucleus spacing=7.300e+07 angstrom
Corrected barrier-line activation field: 6.618 MV/cm
Barrier-line intercept: -0.6864 eV
Largest barrier-line error: 1.051 kT
Velocity-fit activation field: 6.718 MV/cm
Finite-difference exponent at 0.20 MV/cm: 1.3120
Weak test field: 0.002 MV/cm
Weak-field exponent, direct and log formula: 1.0815, 1.0815
Layer-growth constant C: 1.359
Growth ratio for eightfold nucleation: 2.058
Small-wall layers per nucleus: 0.9965
Thermal wall displacement rms: 0.593 angstrom
Thermal pinning factor: 0.634
Prefactor c^(2/3) slope correction at 0.20 MV/cm: 0.133 MV/cm
Tunnelling scale from attempt rate: 7.64 K
verified
```
